# Solid angles and the strain in a matched dilational cuboid: test program

```python
"""Solid-angle law for the strain in a misfitting cuboid (buried quantum dot).

Result under test: in an infinite isotropic medium, a cuboid with the same
elastic constants and stress-free dilation 'misfit' has total strain
    strain_ii = A/(4 pi) * (solid angles of the two faces normal to axis i),
    A = misfit*(1 + nu)/(1 - nu),   nu = Poisson ratio.
Total strain is referred to the matrix lattice; elastic strain in the dot is
total strain minus misfit. Outside the cuboid the solid angles carry a sign.
half = half edge lengths (nm), point = position from the cuboid centre (nm).
Material inputs are round values in the rough regime of InAs in GaAs.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy import fft, integrate

MISFIT = 0.07
C11, C12, C44 = 120.0, 55.0, 60.0          # GPa, cubic crystal
NU = C12 / (C11 + C12)                     # keeps C12/C11 of the crystal
A = MISFIT * (1 + NU) / (1 - NU)
HALF = np.array([10.0, 10.0, 3.0])         # nm
AC, B, SPIN_ORBIT = -5.0, -1.8, 0.4        # eV
MASS = 0.05                                # electron masses
DEPTH = 30.0                               # nm, dot centre below surface
SOFT = 0.7                                 # dot stiffness / matrix stiffness


def face_angle(point, half, axis, side):
    """Signed solid angle of one face, positive when seen from the inner side."""
    p, q = [i for i in range(3) if i != axis]
    h = half[axis] - side * point[axis]
    total = 0.0
    for s in (1, -1):
        for t in (1, -1):
            x = s * half[p] - point[p]
            y = t * half[q] - point[q]
            total += s * t * np.arctan(x * y / (h * np.sqrt(x*x + y*y + h*h)))
    return total


def pair_angles(point, half):
    return np.array([face_angle(point, half, i, 1)
                     + face_angle(point, half, i, -1) for i in range(3)])


def strain_law(point, half):
    return A * pair_angles(point, half) / (4 * np.pi)


NODES, WEIGHTS = np.polynomial.legendre.leggauss(80)


def kelvin_displacement(point, half):
    """Displacement from the outward force layer, by the point-force tensor."""
    lam = 2 * NU / (1 - 2 * NU)            # shear modulus is the unit
    load = (3 * lam + 2) * MISFIT
    u = np.zeros(3)
    for axis in range(3):
        p, q = [i for i in range(3) if i != axis]
        area = half[p] * half[q] * np.outer(WEIGHTS, WEIGHTS)
        for side in (1, -1):
            src = np.zeros((80, 80, 3))
            src[..., axis] = side * half[axis]
            src[..., p] = half[p] * NODES[:, None]
            src[..., q] = half[q] * NODES[None, :]
            sep = np.asarray(point) - src
            dist = np.sqrt((sep**2).sum(axis=-1))
            for i in range(3):
                green = sep[..., i] * sep[..., axis] / dist**3
                if i == axis:
                    green = green + (3 - 4 * NU) / dist
                u[i] += load * side * (area * green).sum()
    return u / (16 * np.pi * (1 - NU))


def kelvin_strain(point, half, step=1e-3):
    out = np.zeros(3)
    for i in range(3):
        shift = np.zeros(3)
        shift[i] = step
        out[i] = (kelvin_displacement(point + shift, half)[i]
                  - kelvin_displacement(point - shift, half)[i]) / (2 * step)
    return out


# Strain law against the point-force solution, inside and outside
worst = 0.0
box = np.array([5.0, 3.0, 2.0])
for half, pt in [(HALF, (0, 0, 0)), (HALF, (4, -3, 1)), (box, (2, 1, -0.5)),
                 (box, (1, 0.5, 4.5)), (HALF, (14, 3, 1))]:
    pt = np.array(pt, float)
    law = strain_law(pt, half)
    worst = max(worst, np.abs(kelvin_strain(pt, half) - law).max() / A)
    inside = np.all(np.abs(pt) < half)
    assert abs(law.sum() - (A if inside else 0.0)) < 1e-12
assert worst < 1e-6                         # finite-difference error

# Corner formula against the defining integral of the solid angle
pt = np.array([2.0, 1.0, -0.5])
height = box[2] - pt[2]
direct = integrate.dblquad(
    lambda y, x: height / ((x-pt[0])**2 + (y-pt[1])**2 + height**2)**1.5,
    -box[0], box[0], -box[1], box[1])[0]
assert abs(direct - face_angle(pt, box, 2, 1)) < 1e-7

# Flat plate against the biaxial film; jump of normal strain across a face
film = MISFIT * (1 + 2 * C12 / C11)
plate = strain_law(np.zeros(3), np.array([1e4, 1e4, 1.0]))
assert abs(plate[2] - film) < 1e-3 * film
below = kelvin_strain(np.array([0, 0, 2.0]), box * [1, 1, 2])
assert np.abs(below - strain_law(np.array([0, 0, 2.0]), box*[1, 1, 2])).max() < 1e-6*A
jump = (strain_law(np.array([0, 0, 3 - 1e-7]), HALF)
        - strain_law(np.array([0, 0, 3 + 1e-7]), HALF))
assert abs(jump[2] - A) < 1e-6 and np.abs(jump[:2]).max() < 1e-6


def valence_levels(elastic, spin_orbit):
    """Six p-like valence levels (eV), hydrostatic part left out."""
    L = np.zeros((3, 3, 3), complex)
    for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
        L[i, j, k], L[i, k, j] = -1j, 1j
    S = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]) / 2
    ham = -spin_orbit / 3 * np.eye(6, dtype=complex)
    for i in range(3):
        ham += 2 * spin_orbit / 3 * np.kron(L[i], S[i])
        ham += -3 * B * elastic[i] * np.kron(L[i] @ L[i] - 2*np.eye(3)/3, np.eye(2))
    return np.linalg.eigvalsh(ham)


def band_edges(elastic):
    """Conduction-edge shift and gap between the top two valence pairs (eV)."""
    levels = valence_levels(elastic, SPIN_ORBIT)
    return np.array([AC * np.sum(elastic), levels[5] - levels[3]])


centre = strain_law(np.zeros(3), HALF)
elastic = centre - MISFIT
edges = band_edges(elastic)
Q = B * (elastic[2] - elastic[0])
closed = -Q - 0.5 * (Q - SPIN_ORBIT
                     + np.sqrt(SPIN_ORBIT**2 + 2*SPIN_ORBIT*Q + 9*Q**2))
assert abs(closed - edges[1]) < 1e-10
simple_split = -2 * Q                       # limit of large spin-orbit splitting
large = valence_levels(elastic, 1e4)
assert abs(large[5] - large[3] - simple_split) < 1e-4
trace_formula = -2 * MISFIT * (1 - 2*NU) / (1 - NU)
kelvin_trace = kelvin_strain(np.array([4.0, -3.0, 1.0]), HALF).sum() - 3*MISFIT
assert abs(kelvin_trace - trace_formula) < 1e-6

# Periodic Fourier solver for cubic crystals and unequal stiffness (1 nm voxels)
N = 63


def grid_strain(matrix, dot, sweeps=14):
    """Diagonal total strain half a voxel off the dot centre on each axis; mean strain zero."""
    k1 = 2 * np.pi * fft.fftfreq(N)
    K = np.array(np.meshgrid(k1, k1, 2*np.pi*fft.rfftfreq(N), indexing="ij"))
    k2 = (K**2).sum(axis=0)
    k2[0, 0, 0] = 1.0
    chi = np.zeros((N, N, N))
    chi[:20, :20, :6] = 1.0
    c11, c12, c44 = [m + (d - m) * chi for m, d in zip(matrix, dot)]
    shears = [v for c in (matrix, dot) for v in ((c[0] - c[1]) / 2, c[2])]
    mu = (max(shears) + min(shears)) / 2
    bulk = sum(c[0] + 2 * c[1] for c in (matrix, dot)) / 6
    lam = bulk - 2 * mu / 3
    pairs = [(0, 0), (1, 1), (2, 2), (0, 1), (0, 2), (1, 2)]
    eps = {p: np.zeros((N, N, N)) for p in pairs}
    for _ in range(sweeps):
        trace = eps[0, 0] + eps[1, 1] + eps[2, 2] - 3 * MISFIT * chi
        force = np.zeros(K.shape, complex)
        for i, j in pairs:
            if i == j:
                stress = (c11 - c12) * (eps[i, j] - MISFIT*chi) + c12 * trace
            else:
                stress = 2 * c44 * eps[i, j]
            transformed = fft.rfftn(stress)
            force[i] += 1j * K[j] * transformed
            if i != j:
                force[j] += 1j * K[i] * transformed
        along = (K * force).sum(axis=0) / k2**2
        u = force / (mu * k2) - (lam + mu) / (mu * (lam + 2*mu)) * K * along
        change = 0.0
        for i, j in pairs:
            delta = fft.irfftn(0.5j * (K[i]*u[j] + K[j]*u[i]), s=(N, N, N))
            eps[i, j] += delta
            change = max(change, np.abs(delta).max())
    assert change < 1e-5
    return np.array([eps[i, i][9, 9, 2] for i in range(3)])


iso = (C11, C12, (C11 - C12) / 2)
cubic = (C11, C12, C44)
grid_iso = grid_strain(iso, iso, sweeps=3)
fraction = 20 * 20 * 6 / N**3
grid_infinite = grid_iso + A * fraction / 3  # cubic array of image dots removed
grid_law = strain_law(np.array([-0.5, -0.5, -0.5]), HALF)
grid_error = np.abs(grid_infinite - grid_law).max() / A
assert grid_error < 0.03                    # only six voxels across the height
base = band_edges(grid_iso - MISFIT)
grid_cubic = grid_strain(cubic, cubic)
grid_soft = grid_strain(iso, tuple(SOFT * c for c in iso))
d_cubic = band_edges(grid_cubic - MISFIT) - base
d_soft = band_edges(grid_soft - MISFIT) - base

# Free surface at z = 0: image field tested on a point dilation at z = 1
X = sp.symbols("x y z", real=True)
nu = sp.Rational(11, 35)
assert abs(float(nu) - NU) < 1e-12
phi1 = -1 / sp.sqrt(X[0]**2 + X[1]**2 + (X[2] - 1)**2)
phi2 = -1 / sp.sqrt(X[0]**2 + X[1]**2 + (X[2] + 1)**2)
phi2z = sp.diff(phi2, X[2])
image = [(3 - 4*nu) * sp.diff(phi2, v) + 2 * sp.diff(X[2]*phi2z, v) for v in X]
image[2] -= 8 * (1 - nu) * phi2z
full = [sp.diff(phi1, v) + w for v, w in zip(X, image)]
div = sum(sp.diff(w, v) for w, v in zip(full, X))
sig = [[sp.diff(full[i], X[j]) + sp.diff(full[j], X[i])
        + (2*nu/(1 - 2*nu) * div if i == j else 0) for j in range(3)]
       for i in range(3)]
surface_pt = {X[0]: 0.4, X[1]: -0.7, X[2]: 0}
inner_pt = {X[0]: 0.4, X[1]: -0.7, X[2]: 0.6}
for i in range(3):
    assert abs(float(sig[i][2].subs(surface_pt))) < 1e-10
    balance = sum(sp.diff(sig[i][j], X[j]) for j in range(3))
    assert abs(float(balance.subs(inner_pt))) < 1e-9
for i, factor in [(0, 3 - 4*nu), (2, 4*nu - 1)]:
    second = sp.diff(phi2, X[i], 2)
    short = factor * second + 2 * X[2] * sp.diff(second, X[2])
    assert abs(float((sp.diff(image[i], X[i]) - short).subs(inner_pt))) < 1e-10


def image_second(z):
    return strain_law(np.array([0.0, 0.0, z + DEPTH]), HALF)


slope = (image_second(DEPTH + 0.01) - image_second(DEPTH - 0.01)) / 0.02
factors = np.array([3 - 4*NU, 3 - 4*NU, 4*NU - 1])
surface = factors * image_second(DEPTH) + 2 * DEPTH * slope
d_surface = band_edges(elastic + surface) - edges
d_lattice = band_edges(elastic / (1 + MISFIT)) - edges
confinement = (const.hbar**2 * np.pi**2 / (2 * MASS * const.m_e)
               * np.sum(1 / (2 * HALF * 1e-9)**2) / const.e)
thermal = const.k * 300 / const.e

print("Inputs (round, rough regime of InAs in GaAs)")
print(f"edges: {2*HALF[0]:.0f} x {2*HALF[1]:.0f} x {2*HALF[2]:.0f} nm")
print(f"misfit: {MISFIT:.3f}")
print(f"C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Poisson ratio C12/(C11+C12): {NU:.4f}")
print(f"a_c, b, spin-orbit splitting: {AC:.1f}, {B:.1f}, {SPIN_ORBIT:.1f} eV")
print(f"electron mass: {MASS:.2f} m_e")
print(f"depth of dot centre: {DEPTH:.0f} nm")
print(f"dot/matrix stiffness in softness test: {SOFT:.1f}")
print("Strain law")
print(f"A = total trace inside: {A:.5f}")
for pt in [(0, 0, 0), (0, 0, 2), (8, 0, 0)]:
    p = np.array(pt, float)
    w, e = pair_angles(p, HALF), strain_law(p, HALF)
    print(f"point {pt} nm: pair angles x,y,z {w[0]:.4f} {w[1]:.4f} {w[2]:.4f} sr")
    print(f"  total strain xx,yy,zz: {e[0]:.5f} {e[1]:.5f} {e[2]:.5f}")
print(f"largest law - point-force difference: {worst:.1e} of A")
print(f"Fourier grid - law difference: {grid_error:.4f} of A")
print(f"film limit of total zz strain: {film:.5f}")
print("Electronic edges at the centre")
print(f"elastic strain xx, zz: {elastic[0]:.5f}, {elastic[2]:.5f}")
print(f"elastic trace: {elastic.sum():.5f}")
print(f"conduction-edge shift: {edges[0]:.4f} eV")
print(f"Q = b(e_zz - e_xx): {Q:.4f} eV")
print(f"top valence splitting: {edges[1]:.4f} eV")
print(f"same without split-off coupling: {simple_split:.4f} eV")
print("Neglected effects: change of conduction edge, valence splitting (first two: coarse grid, good to a few meV)")
for name, d in [("cubic anisotropy", d_cubic), ("softer dot", d_soft),
                ("free surface", d_surface), ("dot lattice reference", d_lattice)]:
    print(f"{name}: {1e3*d[0]:+.1f}, {1e3*d[1]:+.1f} meV")
print(f"surface change of total strain xx, zz: {surface[0]:.2e}, {surface[2]:.2e}")
print(f"hard-wall electron confinement: {confinement:.4f} eV")
print(f"thermal energy at 300 K: {1e3*thermal:.1f} meV")
print("tests ok")
```

Printed output:

```
Inputs (round, rough regime of InAs in GaAs)
edges: 20 x 20 x 6 nm
misfit: 0.070
C11, C12, C44: 120, 55, 60 GPa
Poisson ratio C12/(C11+C12): 0.3143
a_c, b, spin-orbit splitting: -5.0, -1.8, 0.4 eV
electron mass: 0.05 m_e
depth of dot centre: 30 nm
dot/matrix stiffness in softness test: 0.7
Strain law
A = total trace inside: 0.13417
point (0, 0, 0) nm: pair angles x,y,z 1.6369 1.6369 9.2926 sr
  total strain xx,yy,zz: 0.01748 0.01748 0.09921
point (0, 0, 2) nm: pair angles x,y,z 1.5687 1.5687 9.4290 sr
  total strain xx,yy,zz: 0.01675 0.01675 0.10067
point (8, 0, 0) nm: pair angles x,y,z 4.1368 1.2412 7.1884 sr
  total strain xx,yy,zz: 0.04417 0.01325 0.07675
largest law - point-force difference: 1.1e-08 of A
Fourier grid - law difference: 0.0002 of A
film limit of total zz strain: 0.13417
Electronic edges at the centre
elastic strain xx, zz: -0.05252, 0.02921
elastic trace: -0.07583
conduction-edge shift: 0.3792 eV
Q = b(e_zz - e_xx): -0.1471 eV
top valence splitting: 0.1772 eV
same without split-off coupling: 0.2943 eV
Neglected effects: change of conduction edge, valence splitting (first two: coarse grid, good to a few meV)
cubic anisotropy: +63.9, +7.9 meV
softer dot: +60.7, +3.5 meV
free surface: -1.7, +0.7 meV
dot lattice reference: -24.8, -5.6 meV
surface change of total strain xx, zz: -1.31e-04, 5.97e-04
hard-wall electron confinement: 0.2465 eV
thermal energy at 300 K: 25.9 meV
tests ok
```
